# Recursive Green functions for phonon transmission through a sliced device: verification in Python

```python
"""
Result under test: for a block-tridiagonal dynamical matrix D the recursion
    g_1 = A_11^-1,  g_(j+1) = (A_(j+1,j+1) - V_j^T g_j V_j)^-1,
    P_1 = g_1,      P_(j+1) = P_j V_j g_(j+1)
ends at the corner block P_N = G_1N of G = A^-1, A = z - D - Sigma_L - Sigma_R,
and phonon transmission is T = Tr[Gamma_L G_1N Gamma_R G_1N^+].
Symbols: z = omega^2 + i eta; V_j = D_(j,j+1); Sigma = lead self-energy;
Gamma = i (Sigma - Sigma^+); N slices with m coordinates each.
Model units inside the program: silicon mass = 1, spring K = 1, so that
frequencies are in units of omega_0 = sqrt(K / m_Si).
"""
import time
import numpy as np
from scipy import constants as const

ETA = 1e-8


# ---------- the algorithm ----------
def corner_block(diagonal, couplings, inverse=np.linalg.inv):
    """Corner block G_1N from the blocks A_jj and the couplings V_j."""
    diagonal = iter(diagonal)
    g = inverse(next(diagonal))
    corner = g
    for V, A in zip(couplings, diagonal):
        g = inverse(A - V.T @ (g @ V))
        corner = (corner @ V) @ g
    return corner


def assemble(diagonal, couplings):
    """Full matrix A from its diagonal blocks and the couplings V_j."""
    edge = np.cumsum([0] + [len(block) for block in diagonal])
    full = np.zeros((edge[-1], edge[-1]), complex)
    for j, block in enumerate(diagonal):
        full[edge[j]:edge[j + 1], edge[j]:edge[j + 1]] = block
    for j, V in enumerate(couplings):
        full[edge[j]:edge[j + 1], edge[j + 1]:edge[j + 2]] = -V
        full[edge[j + 1]:edge[j + 2], edge[j]:edge[j + 1]] = -V.T
    return full


# ---------- the wire: simple cubic lattice, one displacement per site ----------
def dynamical_blocks(mass, stiff, springs):
    """Blocks of D; a bond has spring k * min(stiff of its two sites)."""
    n, w, _ = mass.shape
    m = w * w
    kx, ky, kz = springs
    site = np.arange(m).reshape(w, w)
    i = np.arange(m)
    diag = np.zeros((n, m, m))
    up = np.zeros((n - 1, m, m))
    for j in range(n):
        s = stiff[j].ravel()
        for a, b, k in ((site[:-1, :], site[1:, :], ky),
                        (site[:, :-1], site[:, 1:], kz)):
            a, b = a.ravel(), b.ravel()
            bond = k * np.minimum(s[a], s[b])
            diag[j, a, a] += bond
            diag[j, b, b] += bond
            diag[j, a, b] -= bond
            diag[j, b, a] -= bond
    along = kx * np.minimum(stiff[:-1], stiff[1:]).reshape(n - 1, m)
    diag[:-1, i, i] += along
    diag[1:, i, i] += along
    diag[0, i, i] += kx      # bonds to the two leads
    diag[-1, i, i] += kx
    root = np.sqrt(mass).reshape(n, m)
    diag /= root[:, :, None] * root[:, None, :]
    up[:, i, i] = -along / (root[:-1] * root[1:])
    return diag, up


def lead_self_energy(z, width, springs):
    pure = np.ones((1, width, width))
    onsite = dynamical_blocks(pure, pure, springs)[0][0]
    level, mode = np.linalg.eigh(onsite)
    c = (level - z[:, None]) / (2 * springs[0])
    r = np.sqrt(c * c - 1)
    larger = np.where(abs(c + r) > abs(c - r), c + r, c - r)
    decay = 1 / larger
    return -springs[0] * (mode * decay[:, None, :]) @ mode.T


def shifted_blocks(z, diag, sigma):
    """Yield the blocks A_jj for all frequencies at once."""
    unit = np.eye(diag.shape[1])
    for j, block in enumerate(diag):
        A = z[:, None, None] * unit - block
        yield A - sigma if j in (0, len(diag) - 1) else A


def dagger(x):
    return x.conj().swapaxes(-1, -2)


def trace_formula(sigma, corner):
    gamma = 1j * (sigma - dagger(sigma))
    return np.einsum('fij,fji->f', gamma @ corner, gamma @ dagger(corner)).real


def transmission(omega, mass, stiff=None, springs=(1.0, 1.0, 1.0), eta=ETA):
    stiff = np.ones_like(mass) if stiff is None else stiff
    diag, up = dynamical_blocks(mass, stiff, springs)
    z = np.asarray(omega) ** 2 + 1j * eta
    sigma = lead_self_energy(z, mass.shape[1], springs)
    corner = corner_block(shifted_blocks(z, diag, sigma), up.astype(complex))
    return trace_formula(sigma, corner)


# ---------- independent road: match waves in the displacements themselves ----------
def path_laplacian(n):
    lap = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    return lap


def wave_matching(omega, mass):
    """Sums of transmitted and reflected flux ratios, and the open channels."""
    n, w, _ = mass.shape
    m = w * w
    across = (np.kron(path_laplacian(w), np.eye(w))
              + np.kron(np.eye(w), path_laplacian(w)))
    level, mode = np.linalg.eigh(across)
    c = 1 + (level - omega ** 2) / 2
    is_open = abs(c) < 1
    lam = np.where(is_open, c + 1j * np.sqrt(np.clip(1 - c * c, 0, None)),
                   c - np.sign(c) * np.sqrt(np.clip(c * c - 1, 0, None)))
    total = n + 4            # device plus two slices of each lead
    stiffness = (np.kron(path_laplacian(total), np.eye(m))
                 + np.kron(np.eye(total), across))
    inertia = np.ones(total * m)
    inertia[2 * m:-2 * m] = mass.ravel()
    motion = (stiffness - omega ** 2 * np.diag(inertia))[m:-m]
    embed = np.zeros((total * m, (n + 2) * m), complex)
    embed[:m, :m] = mode * lam
    embed[m:2 * m, :m] = mode
    embed[2 * m:-2 * m, m:-m] = np.eye(n * m)
    embed[-2 * m:-m, -m:] = mode
    embed[-m:, -m:] = mode * lam
    incoming = np.zeros((total * m, is_open.sum()), complex)
    incoming[:m] = mode[:, is_open] / lam[is_open]
    incoming[m:2 * m] = mode[:, is_open]
    amplitude = np.linalg.solve(motion @ embed, -motion @ incoming)
    speed = lam.imag[is_open]
    ratio = speed[:, None] / speed[None, :]
    reflected = np.sum(abs(amplitude[:m][is_open]) ** 2 * ratio)
    transmitted = np.sum(abs(amplitude[-m:][is_open]) ** 2 * ratio)
    return transmitted, reflected, int(is_open.sum())


# ---------- test: general dense blocks of unequal size, bound on partial inverses ----------
rng = np.random.default_rng(7)
sizes, eta_test = [3, 5, 4, 6, 2], 0.01
blocks = []
for s in sizes:
    x = rng.normal(size=(s, s))
    blocks.append((0.7 + 1j * eta_test) * np.eye(s) - (x + x.T))
for end in (0, -1):
    b = rng.normal(size=(sizes[end], sizes[end]))
    blocks[end] = blocks[end] + 0.5j * b @ b.T
links = [rng.normal(size=(p, q)) for p, q in zip(sizes[:-1], sizes[1:])]
norms = []


def recording_inverse(matrix):
    result = np.linalg.inv(matrix)
    norms.append(np.linalg.norm(result, 2))
    return result


found = corner_block(blocks, links, recording_inverse)
wanted = np.linalg.inv(assemble(blocks, links))[:sizes[0], -sizes[-1]:]
dense_error = np.linalg.norm(found - wanted) / np.linalg.norm(wanted)
assert dense_error < 1e-9
assert max(norms) <= 1 / eta_test

# at eta = 0 a partial inverse can fail although the full inverse exists
link = [np.array([[2.0]])]
zero = np.zeros((1, 1))
full_corner = np.linalg.inv(assemble([zero, zero], link))[0, 1]
try:
    corner_block([zero, zero], link)
    failed = False
except np.linalg.LinAlgError:
    failed = True
assert failed
small = np.array([[1e-6j]])
assert abs(corner_block([small, small], link)[0, 0] - full_corner) < 1e-9

# ---------- test: self-energies reproduce a long finite lead-device-lead system ----------
lead_slices, device_slices, eta_long = 120, 5, 0.3
mass_long = np.ones((2 * lead_slices + device_slices, 2, 2))
mass_long[lead_slices + 1:lead_slices + 4] = 1 + rng.random((3, 2, 2))
z_long = np.array([2.0 + 1j * eta_long])
d_all, v_all = dynamical_blocks(mass_long, np.ones_like(mass_long), (1, 1, 1))
G_all = np.linalg.inv(assemble([z_long[0] * np.eye(4) - b for b in d_all], v_all))
first, last = 4 * lead_slices, 4 * (lead_slices + device_slices - 1)
device = mass_long[lead_slices:lead_slices + device_slices]
d_dev, v_dev = dynamical_blocks(device, np.ones_like(device), (1, 1, 1))
sig = lead_self_energy(z_long, 2, (1, 1, 1))
folded = corner_block(shifted_blocks(z_long, d_dev, sig), v_dev.astype(complex))[0]
fold_error = (np.linalg.norm(folded - G_all[first:first + 4, last:last + 4])
              / np.linalg.norm(folded))
assert fold_error < 1e-9


# ---------- test: multiplications that are really executed ----------
class Counted:
    """Complex number that counts its multiplications and divisions."""
    total = 0

    def __init__(self, value):
        self.value = complex(value)

    def __mul__(self, other):
        Counted.total += 1
        return Counted(self.value * other.value)

    def __add__(self, other):
        return Counted(self.value + other.value)

    def __sub__(self, other):
        return Counted(self.value - other.value)

    def __neg__(self):
        return Counted(-self.value)

    def reciprocal(self):
        Counted.total += 1
        return Counted(1 / self.value)


to_counted = np.frompyfunc(Counted, 1, 1)
to_value = np.frompyfunc(lambda number: number.value, 1, 1)


def counted_inverse(matrix):
    """In-place Gauss-Jordan inversion."""
    a = matrix.copy()
    for k in range(len(a)):
        rest = np.flatnonzero(np.arange(len(a)) != k)
        pivot = a[k, k].reciprocal()
        row = a[k, rest] * pivot
        column = a[rest, k].copy()
        a[np.ix_(rest, rest)] = a[np.ix_(rest, rest)] - np.outer(column, row)
        a[k, rest] = row
        a[rest, k] = -(column * pivot)
        a[k, k] = pivot
    return a


count_rows = []
for n_slices, m_size in ((3, 4), (6, 4), (12, 4), (6, 8)):
    A_list = []
    for _ in range(n_slices):
        x = rng.normal(size=(m_size, m_size))
        A_list.append((0.5 + 1j) * np.eye(m_size) - (x + x.T))
    V_list = [rng.normal(size=(m_size, m_size)) for _ in range(n_slices - 1)]
    Counted.total = 0
    by_count = corner_block([to_counted(b) for b in A_list],
                            [to_counted(v) for v in V_list], counted_inverse)
    used_recursive = Counted.total
    Counted.total = 0
    by_full = counted_inverse(to_counted(assemble(A_list, V_list)))
    used_full = Counted.total
    p = to_value(by_count).astype(complex)
    q = to_value(by_full[:m_size, -m_size:]).astype(complex)
    assert np.linalg.norm(p - q) < 1e-8 * np.linalg.norm(q)
    assert used_recursive == (5 * n_slices - 4) * m_size ** 3
    assert used_full == (n_slices * m_size) ** 3
    count_rows.append((n_slices, m_size, used_recursive, used_full))

# ---------- hand example: three-site chain with a heavy middle atom ----------
m_si = 28.085 * const.atomic_mass
mass_ratio = 72.63 / 28.085
chain = np.array([1.0, mass_ratio, 1.0]).reshape(3, 1, 1)
omega_chain = 1.0
d3, v3 = dynamical_blocks(chain, np.ones_like(chain), (1, 1, 1))
z3 = np.array([omega_chain ** 2 + 1e-12j])
sigma3 = lead_self_energy(z3, 1, (1, 1, 1))
A3 = list(shifted_blocks(z3, d3, sigma3))
partial = []


def keeping_inverse(matrix):
    partial.append(np.linalg.inv(matrix))
    return partial[-1]


corner3 = corner_block(A3, v3.astype(complex), keeping_inverse)
P2 = corner_block(A3[:2], v3[:1].astype(complex))
T3 = trace_formula(sigma3, corner3)[0]
q3 = np.arccos(1 - omega_chain ** 2 / 2)
T3_formula = 1 / (1 + ((mass_ratio - 1) * omega_chain ** 2 / (2 * np.sin(q3))) ** 2)
assert abs(T3 - T3_formula) < 1e-9

# ---------- worked example: silicon-like wire with germanium masses ----------
spacing = 0.2715e-9          # m, rough
spring = 26.0                # N/m, rough
omega_0 = np.sqrt(spring / m_si)
sound = spacing * omega_0
N, W, fraction, temperature = 40, 4, 0.10, 300.0
length = (N - 2) * spacing


def alloy(seed):
    mass = np.ones((N, W, W))
    pick = np.random.default_rng(seed).random((N - 2, W, W)) < fraction
    mass[1:-1][pick] = mass_ratio
    return mass


def conductance(T, omega, step, kelvin):
    half = const.hbar * omega_0 * omega / (2 * const.k * kelvin)
    return const.k * omega_0 * step / (2 * np.pi) * np.sum((half / np.sinh(half)) ** 2 * T)


def midpoints(count, top):
    step = top / count
    return (np.arange(count) + 0.5) * step, step


# test: Landauer prefactor from one open channel at low temperature
w_low, h_low = midpoints(250, 0.7)
cold = 5.0
G_cold = conductance(transmission(w_low, np.ones((3, W, W))), w_low, h_low, cold)
G_quantum = np.pi ** 2 * const.k ** 2 * cold / (3 * const.h)
assert abs(G_cold / G_quantum - 1) < 1e-3

wire = alloy(1)
thz = np.array([1.0, 3.0, 6.0, 9.0])
omega_show = 2 * np.pi * thz * 1e12 / omega_0
T_show = transmission(omega_show, wire)
diag_w, up_w = dynamical_blocks(wire, np.ones_like(wire), (1, 1, 1))

# test: a pure wire transmits one unit per Bloch band crossed
pure_wire = np.ones_like(wire)
diag_p, up_p = dynamical_blocks(pure_wire, pure_wire, (1, 1, 1))
bloch = np.array([np.linalg.eigvalsh(diag_p[1] + 2 * np.cos(q) * up_p[1])
                  for q in np.linspace(0, np.pi, 201)])
crossed = np.array([np.sum(np.diff(np.sign(bloch - w * w), axis=0) != 0)
                    for w in omega_show])
T_pure = transmission(omega_show, pure_wire)
assert np.allclose(T_pure, crossed, atol=1e-4)

# test: recursion against full inversion and against wave matching
rows, corner_error = [], 0.0
M = W * W
for w, f, T_rec, bands in zip(omega_show, thz, T_show, crossed):
    z1 = np.array([w * w + 1j * ETA])
    s1 = lead_self_energy(z1, W, (1, 1, 1))
    A1 = [b[0] for b in shifted_blocks(z1, diag_w, s1)]
    full = np.linalg.inv(assemble(A1, up_w))[:M, -M:]
    rec = corner_block(A1, up_w.astype(complex))
    corner_error = max(corner_error, np.linalg.norm(rec - full) / np.linalg.norm(full))
    T_full = trace_formula(s1, full[None])[0]
    T_wave, R_wave, channels = wave_matching(w, wire)
    assert channels == bands
    assert abs(T_wave + R_wave - channels) < 1e-7
    assert abs(T_rec - T_full) < 1e-7
    assert abs(T_rec - T_wave) < 1e-4      # eta is finite in the recursion only
    rows.append((f, channels, T_rec, T_full, T_wave, R_wave))
assert corner_error < 1e-7


def best_time(task):
    spans = []
    for _ in range(3):
        start = time.perf_counter()
        task()
        spans.append(time.perf_counter() - start)
    return min(spans)


A_full = assemble(A1, up_w)
up_c = up_w.astype(complex)
time_rec = best_time(lambda: corner_block(A1, up_c))
time_full = best_time(lambda: np.linalg.inv(A_full))
assert time_rec < time_full

# conductance and its shifts with mesh and eta; the coarse midpoints are all among
# the fine ones, so the mesh shift understates the mesh error
top = np.sqrt(12.0)
w_c, h_c = midpoints(250, top)
w_f, h_f = midpoints(750, top)
T_fine = transmission(w_f, wire)
G_fine = conductance(T_fine, w_f, h_f, temperature)
G_coarse = conductance(transmission(w_c, wire), w_c, h_c, temperature)
G_eta = conductance(transmission(w_c, wire, eta=100 * ETA), w_c, h_c, temperature)
mesh_shift, eta_shift = G_coarse / G_fine - 1, G_eta / G_coarse - 1
assert abs(mesh_shift) < 0.03 and abs(eta_shift) < 2e-3
lead_level = np.linalg.eigvalsh(diag_p[1])
open_fine = np.sum(abs(lead_level - w_f[:, None] ** 2) < 2, axis=1)
G_ballistic = conductance(open_fine, w_f, h_f, temperature)

# ---------- size of what the model neglects ----------
samples = np.array([G_coarse] + [conductance(transmission(w_c, alloy(s)), w_c, h_c,
                                             temperature) for s in (2, 3, 4)])
soft = 0.90                  # rough spring factor of bonds at germanium
G_soft = conductance(transmission(w_c, wire, np.where(wire > 1, soft, 1.0)),
                     w_c, h_c, temperature)
surface = np.ones((W, W), bool)
surface[1:-1, 1:-1] = False
missing = (np.random.default_rng(11).random(wire.shape) < 0.10) & surface
missing[[0, -1]] = False
G_missing = conductance(transmission(w_c, wire, np.where(missing, 0.0, 1.0)),
                        w_c, h_c, temperature)
k_long, k_trans = 45.0, 21.0     # N/m, rough
kl, kt = k_long / spring, k_trans / spring
w_p, h_p = midpoints(250, np.sqrt(4 * (kl + 2 * kt)))
G_three = sum(conductance(transmission(w_p, wire, springs=s), w_p, h_p, temperature)
              for s in ((kl, kt, kt), (kt, kl, kt), (kt, kt, kl)))
kappa, heat_capacity = 150.0, 1.65e6     # W/(m K) and J/(m^3 K), rough
free_path = 3 * kappa / (heat_capacity * sound)
# rough estimate: all heat carriers move at the sound speed, and resistances are added,
# which leaves out that anharmonic scattering also disturbs interference
T_anh = T_fine / (1 + T_fine * length / (np.maximum(open_fine, 1) * free_path))
G_anh = conductance(T_anh, w_f, h_f, temperature)


# ---------- output ----------
def c4(x):
    value = complex(np.asarray(x).ravel()[0])
    return f"{value.real:+.4f} {value.imag:+.4f}i"


print("THREE-SITE CHAIN (units K = m = 1)")
print(f"omega = {omega_chain:.1f}, middle mass = {mass_ratio:.4f}, q = {q3:.4f} rad")
print("Sigma =", c4(sigma3))
print("A_11 =", c4(A3[0]), "| A_22 =", c4(A3[1]))
print(f"V_1 = V_2 = {v3[0, 0, 0]:.4f}")
print("g_1 =", c4(partial[0]), "| g_2 =", c4(partial[1]))
print("g_3 =", c4(partial[2]), "| P_2 =", c4(P2))
print("P_3 = G_13 =", c4(corner3))
print(f"T from recursion = {T3:.6f}, single-defect formula = {T3_formula:.6f}")
print("GENERAL TESTS (relative errors)")
print(f"dense unequal blocks, recursion vs full inverse: {dense_error:.1e}")
print(f"largest partial inverse norm {max(norms):.2f}, bound 1/eta {1 / eta_test:.0f}")
print(f"self-energy vs {lead_slices}-slice leads: {fold_error:.1e}")
print("EXECUTED MULTIPLICATIONS: N, m, recursion, full inversion")
for row in count_rows:
    print("  %3d %3d %8d %8d" % row)
print("WIRE (rough silicon-like parameters)")
print(f"spacing {spacing * 1e9:.4f} nm, spring {spring:.0f} N/m, sound {sound / 1e3:.2f} km/s")
print(f"omega_0/2pi = {omega_0 / 2 / np.pi / 1e12:.3f} THz")
print(f"highest lead frequency {np.sqrt(bloch.max()) * omega_0 / 2 / np.pi / 1e12:.2f} THz")
print(f"N = {N} slices, m = {M}, alloyed length {length * 1e9:.2f} nm")
print(f"wire width {W * spacing * 1e9:.2f} nm, heavy atoms {int((wire > 1).sum())}"
      f" of {(N - 2) * M} sites")
print(f"eta = {ETA:.0e} omega_0^2")
print("f (THz), open channels, T recursion, T full inverse, T waves, R waves")
for row in rows:
    print("  %4.1f %3d %10.6f %10.6f %10.6f %10.6f" % row)
print(f"largest relative error of corner block: {corner_error:.1e}")
print(f"time per frequency: recursion {time_rec * 1e3:.2f} ms, full {time_full * 1e3:.1f} ms")
print(f"low-T check at {cold:.0f} K: {G_cold * 1e12:.4f} pW/K,"
      f" quantum {G_quantum * 1e12:.4f} pW/K")
print(f"conductance at {temperature:.0f} K: {G_fine * 1e9:.4f} nW/K")
print(f"pure wire at {temperature:.0f} K: {G_ballistic * 1e9:.4f} nW/K,"
      f" alloy/pure = {G_fine / G_ballistic:.3f}")
print(f"shift, {len(w_c)} instead of {len(w_f)} frequencies: {100 * mesh_shift:+.2f} %")
print(f"shift, eta 100 times larger: {100 * eta_shift:+.4f} %")
print("NEGLECTED EFFECTS")
print(f"4 random samples: mean {samples.mean() * 1e9:.4f} nW/K,"
      f" standard deviation {samples.std(ddof=1) * 1e9:.4f} nW/K")
print(f"bonds at Ge softer by {100 * (1 - soft):.0f} %: {100 * (G_soft / G_coarse - 1):+.1f} %")
print(f"{int(missing.sum())} surface atoms missing: {100 * (G_missing / G_coarse - 1):+.1f} %")
print(f"three polarizations ({k_long:.0f} and {k_trans:.0f} N/m): {G_three * 1e9:.4f} nW/K,"
      f" factor {G_three / G_coarse:.2f}")
print(f"rough inputs: kappa {kappa:.0f} W/(m K), heat capacity {heat_capacity:.2e} J/(m^3 K)")
print(f"grey mean free path {free_path * 1e9:.1f} nm, anharmonic change"
      f" {100 * (G_anh / G_fine - 1):+.1f} %")
print("all assertions hold")
```

Output:

```
THREE-SITE CHAIN (units K = m = 1)
omega = 1.0, middle mass = 2.5861, q = 1.0472 rad
Sigma = -0.5000 -0.8660i
A_11 = -0.5000 +0.8660i | A_22 = +0.2266 +0.0000i
V_1 = V_2 = -0.6218
g_1 = -0.5000 -0.8660i | g_2 = +1.4556 -1.1607i
g_3 = -0.3718 -0.4600i | P_2 = +1.0776 +0.4230i
P_3 = G_13 = +0.1282 +0.4060i
T from recursion = 0.543908, single-defect formula = 0.543908
GENERAL TESTS (relative errors)
dense unequal blocks, recursion vs full inverse: 9.8e-16
largest partial inverse norm 2.80, bound 1/eta 100
self-energy vs 120-slice leads: 5.8e-16
EXECUTED MULTIPLICATIONS: N, m, recursion, full inversion
    3   4      704     1728
    6   4     1664    13824
   12   4     3584   110592
    6   8    13312   110592
WIRE (rough silicon-like parameters)
spacing 0.2715 nm, spring 26 N/m, sound 6.41 km/s
omega_0/2pi = 3.758 THz
highest lead frequency 12.37 THz
N = 40 slices, m = 16, alloyed length 10.32 nm
wire width 1.09 nm, heavy atoms 59 of 608 sites
eta = 1e-08 omega_0^2
f (THz), open channels, T recursion, T full inverse, T waves, R waves
   1.0   1   0.994035   0.994035   0.994036   0.005964
   3.0   3   1.584143   1.584143   1.584144   1.415856
   6.0   6   0.430095   0.430095   0.430096   5.569904
   9.0  11   1.427275   1.427275   1.427277   9.572723
largest relative error of corner block: 1.3e-14
time per frequency: recursion 3.04 ms, full 99.3 ms
low-T check at 5 K: 4.7321 pW/K, quantum 4.7322 pW/K
conductance at 300 K: 0.1290 nW/K
pure wire at 300 K: 0.7483 nW/K, alloy/pure = 0.172
shift, 250 instead of 750 frequencies: -0.01 %
shift, eta 100 times larger: -0.0213 %
NEGLECTED EFFECTS
4 random samples: mean 0.1305 nW/K, standard deviation 0.0049 nW/K
bonds at Ge softer by 10 %: -3.8 %
48 surface atoms missing: -56.2 %
three polarizations (45 and 21 N/m): 0.3930 nW/K, factor 3.05
rough inputs: kappa 150 W/(m K), heat capacity 1.65e+06 J/(m^3 K)
grey mean free path 42.5 nm, anharmonic change -8.5 %
all assertions hold
```
